# Space-charge potential of a grain-boundary core with finite site density in Y-doped BaZrO$_3$

## Problem

Oxygen vacancies (relative charge $+2e$) and protons bound as hydroxide on oxygen sites (relative charge $+e$) segregate to a planar grain-boundary core. Find the core potential $\phi_0$ that is consistent with the core occupancy, show that it is unique and bounded, obtain its limits, and evaluate it for a hydrated boundary.

**Premises and conventions**

1. The core is a sheet at $x=0$ with $N_c$ oxygen sites per area. Each site holds an oxygen ion, a vacancy or a hydroxide, with fractions $\theta_O+\theta_V+\theta_H=1$. The core has no other charge.
2. The bulk oxygen sites hold the same three species, with site fractions $x_O+x_V+x_H=1$.
3. Defects on different sites interact only through the mean potential $\phi$, which is zero in the bulk. The segregation energies $\Delta g_V$ and $\Delta g_H$ (core minus bulk, without configurational and electrostatic parts) are constants. Negative values favour the core.
4. Acceptors of charge $-e$ are immobile, with uniform density $N_A$ on both sides of the core. Electrons and holes are left out.
5. Vacancies and protons are absent from a layer of width $w$ on each side. Beyond it the crystal is neutral and field-free. The permittivity $\varepsilon$ is uniform.
6. Vacancies and protons are in exchange equilibrium between core and bulk at temperature $T$.

Abbreviations: $u=e\phi_0/kT$, $r_V=x_V/x_O$, $r_H=x_H/x_O$.

## (a) Occupancy of the core

For $M$ core sites, the number of arrangements is $M!/[(M\theta_V)!\,(M\theta_H)!\,(M\theta_O)!]$. Stirling's formula for large $M$ gives the configurational free energy per site

$$f=kT\left(\theta_V\ln\theta_V+\theta_H\ln\theta_H+\theta_O\ln\theta_O\right).$$

With $\theta_O=1-\theta_V-\theta_H$, the derivatives are

$$\frac{\partial f}{\partial\theta_V}=kT\ln\frac{\theta_V}{\theta_O},\qquad \frac{\partial f}{\partial\theta_H}=kT\ln\frac{\theta_H}{\theta_O}.$$

The bulk gives the same expressions with $x$ in place of $\theta$. Bringing a vacancy from the bulk to the core costs the further energy $\Delta g_V+2e\phi_0$. For a proton it is $\Delta g_H+e\phi_0$. In equilibrium the total free-energy change of each exchange vanishes:

$$\Delta g_V+2e\phi_0+kT\ln\frac{\theta_V}{\theta_O}-kT\ln r_V=0,\qquad \Delta g_H+e\phi_0+kT\ln\frac{\theta_H}{\theta_O}-kT\ln r_H=0.$$

Define $K_V=r_Ve^{-\Delta g_V/kT}$ and $K_H=r_He^{-\Delta g_H/kT}$. Then

$$\frac{\theta_V}{\theta_O}=K_Ve^{-2u}\equiv p,\qquad \frac{\theta_H}{\theta_O}=K_He^{-u}\equiv q. \tag{1}$$

Since the fractions sum to one, $\theta_O=1/(1+p+q)$. The mean charge number per core site is therefore

$$z(u)=2\theta_V+\theta_H=\frac{2p+q}{1+p+q}. \tag{2}$$

Without protons, (1) is the Langmuir form $\theta_V/(1-\theta_V)=r_Ve^{-(\Delta g_V+2e\phi_0)/kT}$. To leading order in small $x_V$, $r_V$ becomes $x_V$.

## (b) Charge of the two depletion layers

For $0<x<w$ the charge density is $-eN_A$, so Poisson's equation reads $\phi''=eN_A/\varepsilon$. Premise 5 supplies $\phi(w)=\phi'(w)=0$. Integrating twice from $w$ gives

$$\phi(x)=\frac{eN_A}{2\varepsilon}(w-x)^2,\qquad \phi_0=\frac{eN_Aw^2}{2\varepsilon},\qquad w=\sqrt{\frac{2\varepsilon\phi_0}{eN_A}}.$$

Each layer holds the charge $-eN_Aw=-\sqrt{2\varepsilon eN_A\phi_0}$ per area. The other side is its mirror image. The core charge $eN_cz$ must balance both layers:

$$eN_cz=2\sqrt{2\varepsilon eN_A\phi_0}. \tag{3}$$

Without protons $z=2\theta_V$, and the factors of 2 cancel: $eN_c\theta_V=\sqrt{2\varepsilon eN_A\phi_0}$.

## (c) Self-consistency, uniqueness and the bound

Define the saturation potential and its reduced form,

$$\phi_s=\frac{eN_c^2}{2\varepsilon N_A},\qquad u_s=\frac{e\phi_s}{kT}.$$

Dividing (3) by $eN_c$ gives

$$z(u)=2\sqrt{u/u_s}. \tag{4}$$

From $dp/du=-2p$ and $dq/du=-q$, differentiation of (2) yields

$$\frac{dz}{du}=-\left[\frac{4p+q}{1+p+q}-z^2\right].$$

The bracket is the variance of the site charge number, which takes the values 0, 1 and 2 with probabilities $\theta_O,\theta_H,\theta_V$. It is positive, so $z$ falls strictly with $u$, while the right side of (4) rises strictly from zero.

At $u=0$ the left side is larger, because $z(0)>0$. At $u=u_s$ the right side equals 2 and is larger, because $z<2$. Hence there is one solution, and it obeys

$$\boxed{\,0<\phi_0<\phi_s=\frac{eN_c^2}{2\varepsilon N_A}\,}$$

with or without protons.

## (d) Vacancies alone: the segregation estimate

Set $K_H=0$ and write $\theta=\theta_V$. Equation (4) becomes $\theta=\sqrt{\phi_0/\phi_s}$. Taking the logarithm of (1) gives

$$\phi_0=\phi_*+L(\phi_0),\qquad \phi_*=\frac{-\Delta g_V+kT\ln r_V}{2e}, \tag{5}$$

$$L(\phi)=\frac{kT}{2e}\ln\frac{1-\sqrt{\phi/\phi_s}}{\sqrt{\phi/\phi_s}}.$$

Suppose $0<\phi_*<\phi_s$. The function $L$ decreases strictly on $(0,\phi_s)$, which leaves three cases:

- If $\phi_0>\phi_*$, then $0<\phi_0-\phi_*=L(\phi_0)<L(\phi_*)$.
- If $\phi_0<\phi_*$, then $L(\phi_*)<L(\phi_0)=\phi_0-\phi_*<0$.
- If $\phi_0=\phi_*$, then $L(\phi_*)=0$.

In every case

$$\boxed{\,\left|\phi_0-\phi_*\right|\le\left|L(\phi_*)\right|\,} \tag{6}$$

Thus $\phi_0$ equals $\phi_*$ up to $kT/2e$ times a logarithm.

The function $\phi-\phi_*-L(\phi)$ increases and vanishes at $\phi_0$. At $\phi=\phi_s/4$, where $\theta=1/2$ and $L=0$, it equals $\phi_s/4-\phi_*$. Therefore $\theta>1/2$ exactly when $\phi_*>\phi_s/4$.

## (e) Vacancies alone: the two limits

**Abundant sites.** Let $N_c\to\infty$ at fixed $K_V$, so that $u_s\to\infty$. Replacing $\theta/(1-\theta)$ by $\theta$ in (1) defines an approximate root $u_W$:

$$\sqrt{u_W/u_s}=K_Ve^{-2u_W}.$$

Squaring and multiplying by $4u_se^{4u_W}$ gives $4u_We^{4u_W}=4u_sK_V^2$. With the principal Lambert function $W$, defined by $W(y)e^{W(y)}=y$,

$$u_W=\tfrac14W\!\left(4u_sK_V^2\right). \tag{7}$$

To compare the two roots, take logarithms of both conditions:

$$2u+\tfrac12\ln\frac{u}{u_s}-\ln(1-\theta)=\ln K_V,\qquad 2u_W+\tfrac12\ln\frac{u_W}{u_s}=\ln K_V.$$

Subtraction gives

$$2(u_W-u)+\tfrac12\ln\frac{u_W}{u}=\ln\frac1{1-\theta}.$$

The right side is positive and both terms on the left have the sign of $u_W-u$. Hence

$$0<u_W-u<\tfrac12\ln\frac1{1-\theta}. \tag{8}$$

For $y>e$ one has $W(y)<\ln y$, so $u_W$ grows at most logarithmically with $u_s$. It follows that $\theta^2=u/u_s<u_W/u_s\to0$. By (8) the difference $u_W-u$ then tends to zero, and (7) is the abundant-site limit. In the form of (5) it reads

$$\phi_0\simeq\phi_*+\frac{kT}{4e}\ln\frac{\phi_s}{\phi_0}.$$

The logarithm grows without bound as $N_c\to\infty$, so it must be kept in this limit.

**Saturation.** Let $K_V\to\infty$ at fixed $u_s$. Because $u<u_s$,

$$1-\theta=\frac1{1+K_Ve^{-2u}}<\frac{e^{2u_s}}{K_V}\to0.$$

Then $\phi_0=\phi_s\theta^2\to\phi_s$. To first order in $1/K_V$, $1-\theta$ equals $e^{2u_s}/K_V$, so

$$\phi_0\simeq\phi_s\left(1-\frac{2e^{2u_s}}{K_V}\right). \tag{9}$$

## (f) Effect of protons

At fixed $u$, equation (2) gives

$$\frac{\partial z}{\partial p}=\frac{2+q}{(1+p+q)^2}>0,\qquad \frac{\partial z}{\partial q}=\frac{1-p}{(1+p+q)^2}.$$

Since $z(u)-2\sqrt{u/u_s}$ decreases with $u$, a change that raises $z$ at fixed $u$ raises the root, and one that lowers $z$ lowers it. A smaller $K_V$ therefore lowers $\phi_0$. A larger $K_H$ at fixed $K_V$ raises $\phi_0$ if $p<1$ and lowers it if $p>1$.

The sign of $p-1$ at the root cannot change as $K_H$ grows. If $p=1$ at some root, (2) gives $z=1$ for every $q$, and (4) gives $u=u_s/4$. This $u$ then solves (4) for all $K_H$, with $p=1$ throughout.

The sign is thus fixed by the proton-free solution, where $p=\theta/(1-\theta)$. By part (d), added protons lower $\phi_0$ when $\phi_*>\phi_s/4$: they displace doubly charged vacancies from a limited set of sites.

## (g) Numerical illustration

**Data.** The crystal is BaZr$_{1-y}$Y$_y$O$_3$ with $y=$ 0.02 at $T=$ 600 K. Compiled values for BaZrO$_3$ are the lattice constant $a=$ 4.191 Å (Evarestov 2010) and the static dielectric constant 47 (0 K, arXiv:cond-mat/0603674). The model uses both unchanged at this doping and temperature.

Assumed model parameters are:

- $N_c=$ 10¹⁴ cm⁻²
- $\Delta g_V=$ −1.0 eV
- $\Delta g_H=$ −0.6 eV
- a fraction $\eta=$ 0.5 of the acceptor charge compensated by protons in the hydrated bulk

**Bulk composition.** One formula unit occupies $a^3$ and has three oxygen sites. Hence $N_A=y/a^3=$ 2.72 × 10²⁰ cm⁻³. Neutrality, $6x_V+3x_H=y$, gives

$$x_V=\frac{(1-\eta)y}{6},\qquad x_H=\frac{\eta y}{3}.$$

**Bound.** $\phi_s=eN_c^2/(2\varepsilon N_A)=$ 0.709 V.

**Dry reference, $\eta=0$.** Equation (5) gives $\phi_*=$ 0.353 V and $L(\phi_*)=$ −0.0226 V. By (6), $\phi_0$ lies between 0.330 V and 0.353 V. The numerical root of (4) lies in this interval.

**Solutions of (4).**

| Quantity | Dry | Hydrated |
|---|---|---|
| $x_V$ | 0.00333 | 0.00167 |
| $x_H$ | 0 | 0.00333 |
| $\phi_0$ (V) | 0.333 | 0.312 |
| $\theta_V$ | 0.685 | 0.561 |
| $\theta_H$ | 0 | 0.205 |
| $w$ (nm) | 2.52 | 2.44 |

**Charge check, hydrated.** The core holds $eN_c(2\theta_V+\theta_H)=$ 0.213 C m⁻², and the two layers hold $-2eN_Aw=$ −0.213 C m⁻².

**Interpretation.** With the hydrated $r_V$, the estimate is $\phi_*=$ 0.335 V, which exceeds $\phi_s/4=$ 0.177 V. By part (f), both the reduced vacancy content and the competition from protons lower the potential. For these model parameters the hydrated core potential is

$$\boxed{\phi_0}=$$ 0.312 V.